\section*{Which dielectric constant screens an exciton: Haken estimate for GaAs, ZnO, LiF}

\section*{Problem}

An electron and a hole in isotropic parabolic bands, with bare masses $m_e,m_h$, $M=m_e+m_h$, $\mu=m_em_h/M$, form a Wannier exciton in a polar crystal at zero temperature. The crystal has electronic and static dielectric constants $\epsilon_\infty,\epsilon_0$ and one dispersionless LO phonon of energy $\omega$. A Bethe--Salpeter calculation with clamped ions screens with $\epsilon_\infty$ and puts the $1s$ exciton at $E_g-R_\infty$, where $R_\infty=\mu/2\epsilon_\infty^2$; static screening would give $R_0=\mu/2\epsilon_0^2$. Hartree atomic units are used.

(a) Find the binding energy to lowest order in the lattice polarization, and say which part of it the Haken potential contains. (b) When does a comparison of binding energy with $\omega$ decide between $\epsilon_0$ and $\epsilon_\infty$? (c) Estimate the binding for the rough parameters of GaAs, ZnO and LiF in the table of the last section.

\section*{Phonon coupling and the reference gap}

For one polar oscillator with transverse frequency $\omega_T$, a common denominator and the Lyddane--Sachs--Teller relation $\omega^2=\omega_T^2\epsilon_0/\epsilon_\infty$ give, at frequency $\nu$,
\begin{equation}
\epsilon(\nu)=\epsilon_\infty+\frac{(\epsilon_0-\epsilon_\infty)\omega_T^2}{\omega_T^2-\nu^2}
=\epsilon_\infty\frac{\omega^2-\nu^2}{\omega_T^2-\nu^2}.
\end{equation}
Inverting, writing $\omega_T^2-\nu^2=(\omega^2-\nu^2)-(\omega^2-\omega_T^2)$, and using $(\omega^2-\omega_T^2)/\epsilon_\infty=\omega^2/\epsilon^*$,
\begin{equation}
\frac1{\epsilon(\nu)}=\frac1{\epsilon_\infty}-\frac1{\epsilon^*}\frac{\omega^2}{\omega^2-\nu^2},
\qquad \frac1{\epsilon^*}=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.
\end{equation}
The lattice part of $W=4\pi/q^2\epsilon(\nu)$ must equal the exchange of one phonon, $|g_q|^2[(\nu-\omega)^{-1}-(\nu+\omega)^{-1}]=-2\omega|g_q|^2/(\omega^2-\nu^2)$. Hence $|g_q|^2=2\pi\omega/\epsilon^*q^2$ per unit volume, and for an isotropic summand
\begin{equation}
\int\!\frac{d^3q}{(2\pi)^3}|g_q|^2\,(\dots)=P\int_0^\infty\!dq\,(\dots),\qquad P=\frac{\omega}{\pi\epsilon^*}.
\end{equation}
A free carrier at rest that emits a phonon pays $D_i=\omega+q^2/2m_i=(q^2+\kappa_i^2)/2m_i$, with $\kappa_i=\sqrt{2m_i\omega}$ the inverse polaron radius. Its second-order energy lowering is
\begin{equation}
P\int_0^\infty\!\frac{dq}{D_i}=P\,2m_i\frac{\pi}{2\kappa_i}=\alpha_i\omega=\frac{\kappa_i}{2\epsilon^*},
\qquad \alpha_i=\frac{m_i}{\epsilon^*\kappa_i}.
\end{equation}
A separated pair therefore starts at the polaron gap $E_g-\Sigma$, $\Sigma=(\alpha_e+\alpha_h)\omega$. If the exciton shifts by $\Delta E<0$, its binding from that gap is $E_b=R_\infty-\Delta E-\Sigma$, while its depth below $E_g$ is $R_\infty+|\Delta E|=E_b+\Sigma$.

\section*{(a) The shift of the bound pair}

Let $\mathbf r=\mathbf r_e-\mathbf r_h$, $H=-\nabla^2/2\mu-1/\epsilon_\infty r$, and $\phi=e^{-r/a}/\sqrt{\pi a^3}$ with $a=\epsilon_\infty/\mu$, so $H\phi=-R_\infty\phi$. The carriers sit at $+m_h\mathbf r/M$ and $-m_e\mathbf r/M$ from the centre of mass and have opposite charge. With $\mathbf q$ along $z$,
\begin{equation}
\Delta E=-P\int_0^\infty\!dq\,\langle\phi|\rho^\dagger G\rho|\phi\rangle,\qquad
\rho=e^{ik_1z}-e^{ik_2z},\qquad G=(H+R_\infty+\gamma)^{-1},
\end{equation}
where $k_1=m_hq/M$, $k_2=-m_eq/M$, and $\gamma=\omega+q^2/2M$ holds the phonon and the centre-of-mass recoil. $G$ keeps the Coulomb attraction in the intermediate state and is positive.

Put $D_j=\gamma+k_j^2/2\mu$. Since $1/2M+m_h^2/2M^2\mu=(m_e+m_h)/2Mm_e$, one has $D_1=D_e$, and likewise $D_2=D_h$. With $u_j=e^{ik_jz}\phi$ and $v_j=e^{ik_jz}\partial_z\phi$, the product rule for $\nabla^2$ gives $G^{-1}u_j=D_ju_j-(ik_j/\mu)v_j$. Applying $G/D_j$,
\begin{equation}
Gu_j=\frac{u_j}{D_j}+\frac{ik_j}{\mu D_j}Gv_j .
\end{equation}
Use this on the ket $u_l$, then its adjoint on the bra $u_j$. With $K=k_l-k_j$ the overlaps are $\langle u_j|u_l\rangle=f(K)$ and, integrating by parts, $\langle u_j|v_l\rangle=\tfrac12\int e^{iKz}\partial_z\phi^2=-iKf(K)/2$, where
\begin{equation}
f(K)=\frac{4}{Ka^3}\int_0^\infty\! r\sin(Kr)\,e^{-2r/a}dr=\Big(1+\frac{K^2a^2}{4}\Big)^{-2}.
\end{equation}
Therefore
\begin{equation}
\langle u_j|G|u_l\rangle=\frac{f(K)}{D_l}+\frac{k_l(k_l-k_j)f(K)}{2\mu D_jD_l}
+\frac{k_jk_l}{\mu^2D_jD_l}\langle v_j|G|v_l\rangle .
\end{equation}
For $j=l$ the first two terms give $1/D_j$. For the two cross elements $|K|=q$, and $k_1(k_1-k_2)+k_2(k_2-k_1)=q^2$. They enter with a minus sign, so with $w=k_1v_1/D_e-k_2v_2/D_h$,
\begin{equation}
\langle\rho^\dagger G\rho\rangle=(1-f)\Big(\frac1{D_e}+\frac1{D_h}\Big)-\frac{f\,q^2}{2\mu D_eD_h}+\frac{\langle w|G|w\rangle}{\mu^2}.
\label{split}
\end{equation}
The numerical check after the text evaluates both sides with partial-wave Green functions and requires agreement to $0.3\%$ of the left side at four momenta. At $\omega/R_\infty=0.4$, $m_h/M=0.7$, $qa=0.3$ both are $0.0655/R_\infty$, while the first term alone is $0.1959/R_\infty$.

The $f$-free part of the first term integrates to $\Sigma$ and cancels in $E_b$.

\paragraph{Haken term.} Because $f(q)=\langle\sin(qr)/qr\rangle$, the rest of the first term is the average of a potential. From $1/q(q^2+\kappa^2)=[1/q-q/(q^2+\kappa^2)]/\kappa^2$, $\int_0^\infty\sin(qr)\,dq/q=\pi/2$ and $\int_0^\infty q\sin(qr)\,dq/(q^2+\kappa^2)=\pi e^{-\kappa r}/2$,
\begin{equation}
\delta V(r)=P\sum_i\int_0^\infty\!\frac{\sin qr}{qr}\frac{dq}{D_i}=\sum_i\frac{1-e^{-\kappa_ir}}{2\epsilon^*r},
\end{equation}
where $P\,2m_i\,\pi/2\kappa_i^2=1/2\epsilon^*$. Adding $-1/\epsilon_\infty r$ gives the Haken potential
\begin{equation}
V_H=-\frac1{\epsilon_0r}-\frac{e^{-\kappa_er}+e^{-\kappa_hr}}{2\epsilon^*r}.
\end{equation}
Define $\eta=\epsilon_\infty/\epsilon^*=1-\epsilon_\infty/\epsilon_0$, $b=\kappa_ea$, $c=\kappa_ha$. Then $1/\epsilon^*a=2\eta R_\infty$ and $\langle e^{-\kappa r}/r\rangle=4a^{-3}(2/a+\kappa)^{-2}$, so $\langle\delta V\rangle=2\eta R_\infty F$ with
\begin{equation}
F=1-\frac{2}{(2+b)^2}-\frac{2}{(2+c)^2},\qquad (\kappa_ia)^2=\frac{m_i}{\mu}\frac{\omega}{R_\infty}.
\end{equation}
The last relation follows from $a^2=1/2\mu R_\infty$. $F$ is the active fraction of the lattice screening in Haken's term.

\paragraph{The term $A$.} Here $q^2/2\mu D_eD_h=2Mq^2/(q^2+\kappa_e^2)(q^2+\kappa_h^2)$. Partial fractions with $\kappa_h^2-\kappa_e^2=2\omega\Delta m$, $\Delta m=m_h-m_e$, and the same sine integral give the repulsion $M(e^{-\kappa_er}-e^{-\kappa_hr})/2\Delta m\,\epsilon^*r$. Added to $V_H$, it changes the weights $\tfrac12,\tfrac12$ of the two exponentials to $\tfrac12-M/2\Delta m=-m_e/\Delta m$ and $\tfrac12+M/2\Delta m=m_h/\Delta m$, the simplified Pollmann--B\"uttner form. Its average, using $M/\Delta m=(b^2+c^2)/(c^2-b^2)$ and $(2+c)^2-(2+b)^2=(c-b)(4+b+c)$, is
\begin{equation}
A=4\eta R_\infty\frac{(b^2+c^2)(4+b+c)}{(b+c)(2+b)^2(2+c)^2}.
\end{equation}
With $B=P\int dq\,\langle w|G|w\rangle/\mu^2\ge0$, the result to first order in $1/\epsilon^*$ is
\begin{equation}
E_b^{(1)}=R_\infty(1-2\eta F)-A+B .
\label{main}
\end{equation}
The Haken potential is the first piece. Solving the Schr\"odinger equation with $V_H$ and bare masses gives a binding $E_H$ that sums this piece to higher orders and omits the others; it is an interpolation, not a systematic improvement.

\section*{(b) What the comparison with $\omega$ decides}

\paragraph{Bounds.} Since $0<1-e^{-x}<\min(1,x)$, we have $0<\delta V<1/\epsilon^*r$ and $\delta V<\sum_i\kappa_i/2\epsilon^*=\Sigma$. A pointwise higher potential has a higher ground state, so
\begin{equation}
\max(R_0,\;R_\infty-\Sigma)<E_H<R_\infty .
\end{equation}
Within the Haken model the comparison can thus be made before solving anything if $R_0$ and $R_\infty$ lie on the same side of $\omega$. If they straddle it, each choice supports itself, since $R_0<\omega$ argues for $\epsilon_0$ and $R_\infty>\omega$ argues for $\epsilon_\infty$, and the rule by itself gives no verdict. The other lower bound can still settle such a case: with $\Sigma=\eta R_\infty(b+c)$, equal masses, $\eta=0.9$ and $\omega/R_\infty=0.02$ give $R_0/\omega=0.5$ but $(R_\infty-\Sigma)/\omega=32$. Conversely, lying on the same side fixes only the sign of $E_H-\omega$, not the better constant: for equal masses, $\eta=0.1$ and $\omega/R_\infty=0.77$, both $R_0$ and $R_\infty$ exceed $\omega$, yet $F=0.62$ and $E_H$ lies nearer $R_0$ than $R_\infty$. The expression for $\kappa_ia$ shows that the energy test compares exciton radius with polaron radius, up to the factor $m_i/\mu$, which is large for a heavy carrier. For equal masses $F=\tfrac12$ needs $(2+b)^2=8$, and $b^2=2\omega/R_\infty$ gives $\omega/R_\infty=2(\sqrt2-1)^2=0.343$: the midpoint of Haken's term is at $R_\infty=2.9\,\omega$, not at $R_\infty=\omega$. The terms $A$ and $B$ shift the midpoint of the full result \eqref{main} away from this value.

\paragraph{Fast phonon, $\omega\gg R_\infty$.} The exponentials in $V_H$ shrink to the origin and $E_H\to R_0$; for equal masses, $\eta=0.5$, $\omega/R_\infty=400$, $E_H/R_0=1.0024$. In \eqref{main}, $F\to1$ reproduces the term linear in $\eta$ of $R_0=R_\infty(1-\eta)^2$. For large $b,c$, both $2\eta R_\infty(1-F)$ and $A$ tend to $4\eta R_\infty(b^{-2}+c^{-2})=4\eta R_\infty^2/\omega$, so $A$ cancels Haken's leading correction. In $B$ the diagonal terms draw on $q\sim\kappa_i\gg1/a$, where $Gv_j\approx v_j/D_j$. With $|k_j|/\mu=q/m_i$, $\langle(\partial_z\phi)^2\rangle=1/3a^2$ and $\int_0^\infty q^2dq/(q^2+\kappa^2)^3=\pi/16\kappa^3$,
\begin{equation}
B\to\sum_iP\,\frac{8m_i}{3a^2}\frac{\pi}{16\kappa_i^3}=\sum_i\frac{1}{12\epsilon^*a^2\kappa_i}
=\frac{\eta R_\infty}{6}\Big(\frac1b+\frac1c\Big)=R_\infty\sum_i\frac{\mu}{m_i}\frac{\alpha_i}{6}.
\end{equation}
This is the polaron mass. For a free carrier of momentum $p$ the denominator is $D_i-\mathbf q\cdot\mathbf p/m_i$; its second-order term is the same integral with $p^2/3$ for $1/3a^2$, lowering $p^2/2m_i$ by the fraction $\alpha_i/6$, and $\delta\mu/\mu=\mu\sum_i\delta m_i/m_i^2$. The dropped cross term and the corrections to $G\approx1/D$ are measured numerically: for equal masses $B$ is about $0.039$ against the limit $0.043$ at $\omega/R_\infty=30$, and about $0.0134$ against $0.0136$ at $300$, in units of $\eta R_\infty$. $B$ decays as $1/b$ and $A$ as $1/b^2$, but the prefactors matter: $1/3b$ equals $8b/(2+b)^3$ at $\omega/R_\infty=149$. The computed $B$ is below $A$ at $30$ ($A=0.06694$) and above it at $300$ ($A=0.01054$).

\paragraph{Slow phonon, $\omega\ll R_\infty$.} This limit needs $\kappa_ia\ll1$ for both carriers, that is $(M/\mu)\,\omega\ll R_\infty$, a stronger condition than $\omega\ll R_\infty$ when the masses are very unequal. Expanding $(1+x/2)^{-2}=1-x+\tfrac34x^2-\dots$ gives $F=\tfrac12\sum_i(\kappa_ia-\tfrac34\kappa_i^2a^2)$. With $\langle\delta V\rangle=F/\epsilon^*a$ and $\sum_i\kappa_i^2=2M\omega$,
\begin{equation}
R_\infty-\langle\delta V\rangle=R_\infty-\Sigma+\frac{3aM\omega}{4\epsilon^*}+O(\omega^{3/2}).
\end{equation}
The deficit $\Sigma\propto\sqrt\omega$ is the lowering of the reference gap, not screening: $\delta V$ is nearly the constant $\Sigma$ over the exciton. The full one-phonon shift $\Delta E$ is also linear in $\omega$ at most. Indeed $G\le1/\gamma<2M/q^2$ and $\langle\rho^\dagger\rho\rangle=2(1-f)$; with $x=qa$, $(1-f)/x^2=(8+x^2)/(4+x^2)^2$ integrates to $\pi/4+\pi/8$, so $|\Delta E|<3aM\omega/2\epsilon^*$. At this order the neutral compact pair sheds the two polaron clouds. Then \eqref{split} forces $B-A=O(\omega)$, although $A\to\eta R_\infty(b^2+c^2)/(b+c)$ is of order $\sqrt\omega$. For equal masses at $\omega/R_\infty=0.01$, $A=0.1152$ and $B=0.1051$ in units of $\eta R_\infty$. Adding $A$ without $B$ is therefore wrong at leading order in this limit, and Haken's term alone is right at that order. At $\omega/R_\infty=0.01$, $0.1$ and $30$ the check finds $A>B$ for equal masses, so first-order Haken overbinds there.

To first order in $1/\epsilon^*$ the rule then reads as follows. For $R_\infty\ll\omega$, use $\epsilon_0$ and count from $E_g-\Sigma$. For $R_\infty\gg(M/\mu)\,\omega$, use $\epsilon_\infty$ and count from $E_g$: with $1/\epsilon^*=2\eta R_\infty a$ and $a^2=1/2\mu R_\infty$ the bound above reads $|\Delta E|<\tfrac32\eta(M/\mu)\,\omega$. This bound is a one-phonon result and can fail beyond that order. Take $\phi$ times a centre-of-mass state of density $\propto e^{-R^2/s^2a^2}$, with the lattice statically displaced to fit the charge density. With $x=qa$ this trial state bounds the exact shift from above by $R_\infty\big[3\mu/2Ms^2-(2\eta/\pi)\int_0^\infty dx\,e^{-s^2x^2/2}\,(f(k_1)-f(k_2))^2\big]$, which does not contain $\omega$. For $\eta=0.5$, $M/\mu=30$, $s=0.3$ it is about $-0.14\,R_\infty$: with very unequal masses the exciton can self-trap, and the shift then does not vanish as $\omega\to0$. For the LiF values below, $M/\mu=6.7$ and $\eta=0.79$, this expression stays positive for every $s$, so this trial state shows no self-trapping there; being only an upper bound, it cannot exclude it.

\section*{(c) Three cases}

The first five rows are rough recalled values, used as bare parameters; the GaAs hole mass is a spherical valence-band average. Results deserve about two figures as statements about the materials. Energies are in meV, $a$ in bohr.

\begin{center}
\begin{tabular}{lccc}
 & GaAs & ZnO & LiF\\ \hline
$m_e$ & 0.067 & 0.24 & 0.9\\
$m_h$ & 0.15 & 0.6 & 4\\
$\epsilon_\infty$ & 11 & 3.7 & 1.9\\
$\epsilon_0$ & 13 & 8.2 & 9\\
$\omega$ & 36 & 72 & 82\\
$R_0$ & 3.73 & 34.7 & 123\\
$R_\infty$ & 5.21 & 170 & 2770\\
$a$ & 238 & 21.6 & 2.59\\
$\eta$ & 0.154 & 0.549 & 0.789\\
$\alpha_e,\ \alpha_h$ & 0.07, 0.11 & 1.0, 1.6 & 5.1, 10.7\\
$F$ & 0.88 & 0.55 & 0.24\\
$\Sigma$ & 6.32 & 186 & 1290\\
$E_H$ & 3.87 & 72.9 & 1740\\
$\sqrt{\mu/2E_H}$ & 12.8 & 5.7 & 2.4\\
$E_b^{(1)}$ & 3.72 & 55.4 & 1650\\
$R_\infty+|\Delta E|$ & 10.05 & 241 & 2950\\
verdict & $\epsilon_0$ & none & $\epsilon_\infty$
\end{tabular}
\end{center}

\paragraph{ZnO.} Here $\mu=0.24\times0.6/0.84=0.1714$, $1/\epsilon^*=1/3.7-1/8.2=0.1483$, $R_\infty=0.1714/(2\times3.7^2)=6.261\times10^{-3}$ Ha, and $\omega=2.646\times10^{-3}$ Ha. The ratios $R_0/\omega=0.48$ and $R_\infty/\omega=2.37$ straddle unity. The polaron radii are $28.06$ and $17.75$ bohr, so $b=21.58/28.06=0.769$ and $c=21.58/17.75=1.216$. Then
\begin{align}
F&=1-2/2.769^2-2/3.216^2=0.5458,\nonumber\\
R_\infty(1-2\eta F)&=6.261\times10^{-3}\,(1-2\times0.5488\times0.5458)=2.510\times10^{-3},\nonumber\\
E_b^{(1)}&=(2.510-1.082+0.609)\times10^{-3}=2.037\times10^{-3}\ \text{Ha},\nonumber
\end{align}
with $A=1.082\times10^{-3}$ Ha from the closed form and $B=0.609\times10^{-3}$ Ha from the Green function. Three treatments give $55$ meV (first order), $73$ meV (full Haken, effective constant $5.7$) and $69$ meV (Pollmann--B\"uttner form solved with masses $m_i(1+\alpha_i/6)$ in the kinetic energy). To first order in $1/\epsilon^*$ that last recipe replaces $B$ by its fast-phonon value, $1.215\times10^{-3}$ Ha, twice the computed $B$; in the solved equation the gain from the heavier masses is smaller than that, because the screened state has less kinetic energy than $\phi$. With $\eta=0.55$ and $\alpha_i\gtrsim1$ none of the three is controlled. The estimate is 55 to 73 meV, against a rough measured size of 60 meV; neither $35$ nor $170$ meV is usable.

\paragraph{GaAs.} Both ratios, $0.10$ and $0.145$, are small. $E_H=3.87$ meV exceeds $R_0$ by $0.14$ meV, about $4\%$ of $R_0$, and the Pollmann--B\"uttner value is $3.82$ meV; the rough measured size is 4 meV. That $E_b^{(1)}=3.72$ meV lies just below $R_0$ is within the truncation error: at $F=1$, Eq.~\eqref{main} lacks the term $\eta^2R_\infty=0.1538^2\times5.21=0.12$ meV of $R_\infty(1-\eta)^2$. The ratio $|\Delta E|/R_\infty=0.93$ is large because the exciton follows the polaron gap down: the depth $10.05$ meV is $\Sigma+E_b^{(1)}=6.32+3.72$ up to rounding. Replacing $\epsilon_\infty$ by $\epsilon_0$ in the kernel must come with this gap shift if the absolute exciton energy is wanted.

\paragraph{LiF.} $R_0/\omega=1.5$ passes the test narrowly, but $R_\infty/\omega=34$ and $\kappa_ia=0.19,\,0.40$ place the exciton inside both polaron radii: the mean separation $3a/2$ is about $0.3$ of the electron radius and $0.6$ of the hole radius. Counted from $E_g$, $\epsilon_\infty$ works: the lattice deepens the level by $6.4\%$ of $R_\infty$, to $2.95$ eV, or to $3.03$ eV as $E_H+\Sigma$. The Haken binding, $1.74$ eV, and its effective constant $2.4$ look like substantial lattice screening, yet $R_\infty-E_H=2769-1741=1028$ meV is the gap shift of $1293$ meV less the $266$ meV of Haken deepening, up to rounding. The weak-coupling $\Sigma$ fails at $\alpha_h=10.7$, which lies in the strong-coupling range, so the closeness of $E_H$ to the rough measured size of 2 eV confirms nothing. The deepening itself is marginal, since $|\Delta E|=2.2\,\omega$ is not small for a one-phonon treatment, and $a=2.6$ bohr is an atomic length, where parabolic bands and a macroscopic $\epsilon_\infty$ lose their basis.

\section*{Computed values}
\begin{verbatim}
w/Rinf=0.4 mh/M=0.7 qa=0.3: direct 0.0655 split 0.0655 Haken part 0.1959 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=1.0: direct 0.4565 split 0.4565 Haken part 0.8416 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=2.5: direct 0.5057 split 0.5057 Haken part 0.5502 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=5.0: direct 0.1824 split 0.1824 Haken part 0.1790 (1/Rinf)
equal masses: w/Rinf=0.3431, Rinf/w=2.914, F from eigenvalue 0.5000
equal masses eta=0.5 w/Rinf=400: E_H/R0 = 1.0024
eta=0.5 w/Rinf=0.001: E_H-Rinf+sum(alpha w) = 0.001457, formula 0.001500 Rinf
equal masses w/Rinf=0.01: A=0.11521 B=0.10515 mass term=2.35702 (eta Rinf)
equal masses w/Rinf=0.1: A=0.24411 B=0.18213 mass term=0.74536 (eta Rinf)
equal masses w/Rinf=30.0: A=0.06694 B=0.03898 mass term=0.04303 (eta Rinf)
equal masses w/Rinf=300.0: A=0.01054 B=0.01345 mass term=0.01361 (eta Rinf)
equal masses: A equals the mass term at w/Rinf = 149.3
mh/M=0.7 w/Rinf=3000: 2(1-F)=0.001263 A=0.001236 4/w=0.001333 (eta Rinf)
GaAs rough inputs: me=0.067 mh=0.15 einf=11.0 e0=13.0 w=36.0 meV=1.3230e-03 Ha
 mu=0.0463 1/es=0.0140 eta=0.1538 a_inf=237.51 a_0=280.70 bohr
 R0=1.3702e-04 Ha=3.73 meV, Rinf=1.9138e-04 Ha=5.21 meV
 R0/w=0.104 Rinf/w=0.145 verdict: eps0
 1/ke=75.11 1/kh=50.20 bohr, ke*a=3.162 kh*a=4.732 F=0.8808
 alpha_e=0.070 alpha_h=0.105 gap shift=2.3242e-04 Ha=6.32 meV
 full Haken E_H=1.4207e-04 Ha=3.87 meV, eps_eff=12.77
 first-order Haken=1.3951e-04 A=4.7591e-06 B=2.0386e-06 mass term=2.5888e-06 Ha
 exact first-order Eb=1.3679e-04 Ha=3.72 meV, F_exact=0.9270
 |dE|=1.7784e-04 Ha, |dE|/Rinf=0.929, |dE|/w=0.134
 depth below clamped gap: exact 10.05, Haken 10.19 meV
 Pollmann-Buettner form, mu_pol=0.0469: Eb=1.4036e-04 Ha=3.82 meV
 rough measured size (recalled, orientation only): 4 meV
ZnO rough inputs: me=0.24 mh=0.6 einf=3.7 e0=8.2 w=72.0 meV=2.6460e-03 Ha
 mu=0.1714 1/es=0.1483 eta=0.5488 a_inf=21.58 a_0=47.83 bohr
 R0=1.2748e-03 Ha=34.69 meV, Rinf=6.2611e-03 Ha=170.37 meV
 R0/w=0.482 Rinf/w=2.366 verdict: undecided
 1/ke=28.06 1/kh=17.75 bohr, ke*a=0.769 kh*a=1.216 F=0.5458
 alpha_e=0.999 alpha_h=1.579 gap shift=6.8217e-03 Ha=185.63 meV
 full Haken E_H=2.6782e-03 Ha=72.88 meV, eps_eff=5.66
 first-order Haken=2.5101e-03 A=1.0817e-03 B=6.0852e-04 mass term=1.2154e-03 Ha
 exact first-order Eb=2.0370e-03 Ha=55.43 meV, F_exact=0.6147
 |dE|=2.5975e-03 Ha, |dE|/Rinf=0.415, |dE|/w=0.982
 depth below clamped gap: exact 241.06, Haken 258.50 meV
 Pollmann-Buettner form, mu_pol=0.2044: Eb=2.5211e-03 Ha=68.60 meV
 rough measured size (recalled, orientation only): 60 meV
LiF rough inputs: me=0.9 mh=4.0 einf=1.9 e0=9.0 w=82.0 meV=3.0134e-03 Ha
 mu=0.7347 1/es=0.4152 eta=0.7889 a_inf=2.59 a_0=12.25 bohr
 R0=4.5351e-03 Ha=123.41 meV, Rinf=1.0176e-01 Ha=2768.98 meV
 R0/w=1.505 Rinf/w=33.768 verdict: epsinf
 1/ke=13.58 1/kh=6.44 bohr, ke*a=0.190 kh*a=0.402 F=0.2364
 alpha_e=5.074 alpha_h=10.697 gap shift=4.7523e-02 Ha=1293.18 meV
 full Haken E_H=6.3998e-02 Ha=1741.47 meV, eps_eff=2.40
 first-order Haken=6.3805e-02 A=1.7777e-02 B=1.4759e-02 mass term=1.0357e-01 Ha
 exact first-order Eb=6.0787e-02 Ha=1654.10 meV, F_exact=0.2552
 |dE|=6.5523e-03 Ha, |dE|/Rinf=0.064, |dE|/w=2.174
 depth below clamped gap: exact 2947.28, Haken 3034.64 meV
 rough measured size (recalled, orientation only): 2000 meV
\end{verbatim}
